# When does the double-counting potential matter in DFT+DMFT?

## Question

I was taught that the double-counting correction is a serious ambiguity of every DFT+DMFT calculation. The Kohn–Sham bands already contain part of the interaction on the correlated shell, the Hubbard term adds it again, and nobody knows precisely what to subtract.

To see how bad this is, I took a model with one correlated band, changed the double-counting potential by 5 eV and readjusted the chemical potential to keep the electron number. The occupation, double occupancy and self-energy all came back the same. When I add a ligand band to the model, the same kind of change moves charge between the orbitals.

Is the first calculation faulty? If not, what decides whether double counting has an effect? Does "one correlated shell" suffice, or are there further conditions?

## Answer

Your first calculation is right. A double-counting potential is a one-electron potential on the correlated orbitals. If these are all the orbitals in the window, and all feel the same potential, it shifts every state equally, and the chemical potential cancels it at fixed electron number. What can act is a difference of potentials between orbitals, where an uncorrelated orbital counts as having potential zero.

### The complete window

Let $C$ be the set of correlated orbitals, assumed orthonormal, and let $\hat N_C$ count their electrons, both spins included. With a scalar double-counting potential $\mu_{dc}$, the grand-canonical Hamiltonian of the window is

$$
\hat K=\hat H_{KS}+\hat H_U-\mu_{dc}\hat N_C-\mu\hat N .
$$

A larger $\mu_{dc}$ lowers the correlated levels. I use eV, because the numbers below belong to model parameters, and set $k_B=1$, so $\beta=1/T$.

If the correlated orbitals span the window, $\hat N_C=\hat N$ as operators, and

$$
\hat K=\hat H_{KS}+\hat H_U-\tilde\mu\hat N,\qquad \tilde\mu=\mu+\mu_{dc}.
$$

The density operator $e^{-\beta\hat K}/\mathrm{Tr}\,e^{-\beta\hat K}$ depends on the two potentials through their sum. So does the mean electron number. Since $\hat N$ commutes with $\hat K$,

$$
\frac{\partial N}{\partial\tilde\mu}=\beta\left(\langle\hat N^2\rangle-\langle\hat N\rangle^2\right)>0
$$

at finite temperature for a partly filled window. A prescribed $N$ therefore fixes one value of $\tilde\mu$. Changing $\mu_{dc}$ by $\delta$ changes $\mu$ by $-\delta$ and leaves $\hat K$ as it was. The density matrix and all correlation functions evolved with $\hat K$ are unchanged, including the spectrum measured from the chemical potential.

This argument did not use DMFT, so one should check that the DMFT approximation respects it. For one band with dispersion $\varepsilon_k$ and mean energy $\varepsilon_d$, the local Green function is

$$
G_{loc}(i\omega)=\frac1{N_k}\sum_k
\frac1{i\omega+\mu+\mu_{dc}-\varepsilon_k-\Sigma(i\omega)} .
$$

Here $\Sigma$ is the self-energy produced by $\hat H_U$; the double counting is kept separate. The impurity has level $\varepsilon_{imp}=\varepsilon_d-\mu_{dc}-\mu$ and hybridization $\Delta$, so its Dyson equation reads $G_{imp}^{-1}=i\omega-\varepsilon_{imp}-\Delta-\Sigma$. Setting $G_{imp}=G_{loc}$ gives

$$
\Delta=i\omega-\varepsilon_{imp}-\Sigma-G_{loc}^{-1}.
$$

In these equations $\mu$ and $\mu_{dc}$ again appear as $\tilde\mu$, and the filling is computed from $G_{loc}$. A solution for one $\mu_{dc}$ is thus a solution for any other, with $\mu$ moved accordingly. If the equations have several solutions, the whole set is carried over.

A formula that makes $\mu_{dc}$ depend on the shell occupation does not alter this, provided it gives the same number on every site. At convergence that number is absorbed. If the formula is evaluated site by site and the solution has unequal site occupations, the potentials differ, and the case of inequivalent sites below applies. The path of the iteration may differ.

### What "one correlated shell" leaves out

For several orbitals, let $P(k)$ be the matrix that takes Bloch-state amplitudes in the window to correlated-orbital amplitudes, and let $M$ be the matrix of double-counting potentials. The subtracted one-electron matrix is $P^\dagger(k)MP(k)$. It can be absorbed by $\mu$ if it is the same multiple of the identity at every $k$.

For $M=\mu_{dc}\mathbb 1$ this means $P^\dagger P=\mathbb 1$. With fewer correlated orbitals than bands, $P^\dagger P$ has too low a rank to be the identity. With equal numbers, it is the identity if the projectors have been orthonormalized at each $k$, $P(k)P^\dagger(k)=\mathbb 1$, because $P(k)$ is then a square unitary matrix. Orthonormalizing only the $k$-averaged overlap does not ensure this. An orbital-dependent $M$ generally fails the condition even in a complete window.

The electron number must also be held fixed. If $\mu$ is instead set by a reservoir, changing $\mu_{dc}$ changes $\tilde\mu$ and hence the filling.

### With ligand orbitals

Let the window contain correlated $d$ and uncorrelated $p$ orbitals. Then $\hat N_d=\hat N-\hat N_p$, and an additional double-counting potential $\delta$ contributes

$$
-\delta\hat N_d=-\delta\hat N+\delta\hat N_p .
$$

The first term is absorbed by $\mu$. The second raises the ligand level by $\delta$. Lowering $d$ and raising $p$ are the same physical change, and the parameter that matters is

$$
\varepsilon_d-\mu_{dc}-\varepsilon_p .
$$

How much charge moves? Treat the grand potential $\Omega=-T\ln\mathrm{Tr}\,e^{-\beta\hat K}$ as a function of $\mu$ and $\mu_{dc}$. Define $\chi_{AB}$ as the derivative of $\langle\hat A\rangle$ with respect to $\lambda$ when $-\lambda\hat B$ is added to $\hat K$. It is symmetric, being minus a second derivative of $\Omega$. Small changes obey

$$
dN=\chi_{NN}\,d\mu+\chi_{CN}\,d\mu_{dc},
$$

$$
dN_C=\chi_{CN}\,d\mu+\chi_{CC}\,d\mu_{dc}.
$$

At fixed electron number $dN=0$. The first line gives $d\mu$, and inserting it into the second gives $dN_C$:

$$
\frac{d\mu}{d\mu_{dc}}=-\frac{\chi_{CN}}{\chi_{NN}},\qquad
\frac{dN_C}{d\mu_{dc}}=\chi_{CC}-\frac{\chi_{CN}^2}{\chi_{NN}} .
$$

For a complete window all three susceptibilities coincide, and the results are $-1$ and $0$. With ligands, use $\hat N=\hat N_d+\hat N_p$, so that $\chi_{dN}=\chi_{dd}+\chi_{dp}$ and $\chi_{NN}=\chi_{dd}+2\chi_{dp}+\chi_{pp}$. Over the common denominator $\chi_{NN}$, the numerator of the second result is

$$
\chi_{dd}(\chi_{dd}+2\chi_{dp}+\chi_{pp})-(\chi_{dd}+\chi_{dp})^2
=\chi_{dd}\chi_{pp}-\chi_{dp}^2 ,
$$

and therefore

$$
\frac{dN_d}{d\mu_{dc}}=
\frac{\chi_{dd}\chi_{pp}-\chi_{dp}^2}{\chi_{dd}+2\chi_{dp}+\chi_{pp}} .
$$

The sign of this response can be settled in general. To first order in $\lambda$,

$$
e^{-\beta(\hat K-\lambda\hat B)}=e^{-\beta\hat K}
\left[1+\lambda\int_0^\beta d\tau\,e^{\tau\hat K}\hat Be^{-\tau\hat K}\right].
$$

Take the thermal average of $\hat A$, including the change of the normalization. In eigenstates of $\hat K$ with energies $E_m$ and Boltzmann weights $w_m$, the integral over $\tau$ gives

$$
\chi_{AB}=\sum_{mn}B_{mn}A_{nm}\frac{w_m-w_n}{E_n-E_m}
-\beta\langle\hat A\rangle\langle\hat B\rangle ,
$$

where the fraction means $\beta w_m$ if the energies are equal. For a Hermitian $\hat A=\hat B$, the last term is removed by replacing $\hat A$ with $\delta\hat A=\hat A-\langle\hat A\rangle$:

$$
\chi_{AA}=\sum_{mn}|\delta A_{mn}|^2\frac{w_m-w_n}{E_n-E_m}\ge0 .
$$

The fraction is positive because the state of lower energy has the larger weight. Now choose $\hat A=\hat N_C-a\hat N$ with $a=\chi_{CN}/\chi_{NN}$. Expanding gives

$$
\chi_{AA}=\chi_{CC}-2a\chi_{CN}+a^2\chi_{NN}
=\chi_{CC}-\frac{\chi_{CN}^2}{\chi_{NN}}\ge0 .
$$

So in the exact thermal state of a given Hamiltonian, a larger $\mu_{dc}$ cannot reduce the correlated occupation at fixed $N$. This proof does not automatically cover an approximate solver.

A ligand band that is full and far below $\mu$ has a small $\chi_{pp}$. Positivity of the susceptibility matrix requires $\chi_{dp}^2\le\chi_{dd}\chi_{pp}$, so $\chi_{dp}$ then becomes small too. With $\chi_{pN}=\chi_{pp}+\chi_{dp}$ one has $\chi_{pp}\chi_{NN}-\chi_{pN}^2=\chi_{dd}\chi_{pp}-\chi_{dp}^2$, so the charge response equals $\chi_{pp}-\chi_{pN}^2/\chi_{NN}\le\chi_{pp}$ and tends to zero. For the chemical potential, $\chi_{dN}=\chi_{NN}-\chi_{pN}$ gives $d\mu/d\mu_{dc}=-1+\chi_{pN}/\chi_{NN}$. Positivity gives $|\chi_{pN}|/\chi_{NN}\le\sqrt{\chi_{pp}/\chi_{NN}}$, so $d\mu/d\mu_{dc}$ tends to $-1$ when $\chi_{pp}\ll\chi_{NN}$, as for a metallic correlated band. In an insulator $\chi_{NN}$ is itself tiny at low temperature and this need not hold. If the gap lies between the full ligand band and empty $d$ states, $\mu$ stays near the middle of the gap and follows only about half of the shift, provided the two gap edges are nearly pure $p$ and pure $d$. Strong hybridization mixes them and moves the fraction away from one half.

The ligand spectrum still reacts in the limit $\chi_{pp}\ll\chi_{NN}$. Since $\varepsilon_p$ stays put while $\mu$ falls, the distance $\mu-\varepsilon_p$ shrinks by nearly the whole change of $\mu_{dc}$. Small charge transfer does not make the $p$–$d$ energy separation independent of double counting.

### Inequivalent correlated sites

Suppose sites of types $A$ and $B$ fill the window and have potentials $\mu_A$ and $\mu_B$. With $\bar\mu=(\mu_A+\mu_B)/2$ and $\delta=\mu_A-\mu_B$,

$$
\mu_A\hat N_A+\mu_B\hat N_B
=\bar\mu\hat N+\frac{\delta}{2}(\hat N_A-\hat N_B).
$$

The common part is absorbed; the difference drives charge from one type to the other. Inequivalence alone is harmless if the two potentials are equal. An occupation-dependent formula, however, generally gives different potentials to sites with different occupations.

### Numbers from small clusters

Three-orbital clusters can be diagonalized in full, so they test these statements without a DMFT approximation. Take an open chain of three correlated sites with hopping amplitude 1 eV, $U=4$ eV, $T=0.1$ eV and mean electron number $N=2.5$. The middle site is inequivalent to the ends.

| Double-counting potential | $\mu$ (eV) | $n_{middle}$ | Summed double occupancy |
|---|---:|---:|---:|
| none | 0.695 | 0.866 | 0.157 |
| 3 eV on every site | −2.305 | 0.866 | 0.157 |
| 1 eV on the middle site | 0.484 | 0.998 | 0.189 |

The uniform potential moves $\mu$ by $-2.305-0.695=-3.000$ eV and nothing else in the table. The potential on the middle site alone draws in $0.998-0.866=0.132$ electrons. The response formula at zero potential gives 0.142 electrons per eV; the two differ because 1 eV is not an infinitesimal change.

Now make the middle orbital an uncorrelated ligand with $\varepsilon_p=-2$ eV, and set $\varepsilon_d=0$ and $N=3.5$. Raising $\mu_{dc}$ from 2 to 3 eV increases $N_d$ from 1.873 to 2.012. At $\mu_{dc}=2$ eV the formulas give $d\mu/d\mu_{dc}=-0.486$ and $dN_d/d\mu_{dc}=0.124$ per eV. Here the chemical potential follows about half of a small shift. The numerical check compares the response formulas with finite differences at fixed $N$.

### Numbers from DMFT

Your one-band case can be reproduced on a square lattice with

$$
\varepsilon_k=-\frac D2(\cos k_x+\cos k_y),
$$

$D=1$ eV, $U=2$ eV, $N=0.8$ per site and $T=0.1$ eV. The impurity is solved by exact diagonalization with two bath levels. That is a coarse representation of the hybridization, so these are results for a model solver, not converged DMFT benchmarks. With four bath levels, $\mu$ in the two tables below moves by up to 0.004 eV, $N_d$ and the double occupancy by up to 0.002, and $Z$ by less than 0.001, so the third decimal is not converged. The low-frequency factor listed below is

$$
Z=\left[1-\frac{\mathrm{Im}\,\Sigma(i\omega_0)}{\omega_0}\right]^{-1},\qquad \omega_0=\pi T .
$$

At this temperature it is a measure of the self-energy, not an extrapolated quasiparticle weight.

| $\mu_{dc}$ (eV) | $\mu$ (eV) | $N_d$ | Double occupancy | $Z$ |
|---:|---:|---:|---:|---:|
| 0 | 0.341 | 0.800 | 0.026 | 0.502 |
| 5 | −4.659 | 0.800 | 0.026 | 0.502 |

The two runs start from different baths and converge to the same solution. The occupation is equal because it was imposed; the double occupancy and $Z$ were free to change.

For the contrasting case, drop the dispersion $\varepsilon_k$, so that the $d$ level is flat, and add one flat ligand level per site; all dispersion then comes from the $d$–$p$ hybridization. Take $\varepsilon_d=0$, $\varepsilon_p=-2$ eV and $U=4$ eV on $d$. The squared hybridization is

$$
V_k^2=4t_{pd}^2\left(\sin^2\frac{k_x}{2}+\sin^2\frac{k_y}{2}\right),
\qquad t_{pd}=1\ \text{eV}.
$$

At $N=2.8$ per cell and the same temperature:

| $\mu_{dc}$ (eV) | $\mu$ (eV) | $N_d$ | Double occupancy | $Z$ |
|---:|---:|---:|---:|---:|
| 1 | 1.382 | 1.007 | 0.106 | 0.342 |
| 2 | 0.896 | 1.066 | 0.147 | 0.341 |
| 3 | 0.494 | 1.143 | 0.210 | 0.375 |

From the first row to the last, $\mu$ changes by −0.888 eV, whereas complete absorption would need −2 eV. Measured from $\mu$, the bare $d$ level $\varepsilon_d-\mu_{dc}-\mu$ moves from −2.382 to −3.494 eV, a fall of 1.112 eV. The ligand level $\varepsilon_p-\mu$ moves from −3.382 to −2.494 eV, a rise of 0.888 eV. Together these make up the 2 eV change in relative position.

The $d$ occupation grows by 0.135 and the double occupancy nearly doubles. The largest mismatch between lattice and impurity occupations in all these runs is 0.006, well below that charge transfer, though it is not a bound on the total bath error. $Z$ is not monotonic in the table; its first two values differ by only 0.001. With four bath levels the three values are 0.341, 0.341 and 0.376, so $Z$ is nearly flat between the first two rows and rises towards the third.

Keeping $\mu_{dc}=1$ eV but raising $\varepsilon_p$ by 1 eV reproduces $N_d$, the double occupancy and $Z$ of the second row. The chemical potential is then 1.896 eV, higher by 1 eV, as the rearrangement $-\delta\hat N_d=-\delta\hat N+\delta\hat N_p$ requires.

### What absorption does not remove

Even in a complete window, energies need care. The expectation value of $\hat H_{KS}+\hat H_U-\mu_{dc}\hat N$ changes by $-\mu_{dc}N$. In the three-site chain that is $-3\times2.5=-7.5$ eV, with no change in the state.

This shift is not the double-counting energy of the total-energy functional. In its common one-shot form one takes the DFT total energy, removes the Kohn–Sham band energy of the window, adds $\langle\hat H_{KS}\rangle+\langle\hat H_U\rangle$, without the potential term, and subtracts a separate energy $E_{dc}$. One choice, the fully localized limit without exchange, is

$$
E_{dc}=\frac U2N_C(N_C-1)
$$

per correlated site, where $N_C$ now means the occupation of that site. At fixed $U$ and $N_C$ it is a constant. If the sites fill the window and all have the same occupation, $N_C$ is fixed by the filling; otherwise only the sum of the occupations is. If $U$ changes by $\delta U$ between two structures, it contributes $-\tfrac12\delta U\,N_C(N_C-1)$ to their energy difference. It must then be kept, even though $\mu_{dc}$ has no effect on either density matrix.

Bands left out of the window are a second limit. Their Kohn–Sham energies do not follow $\mu_{dc}$, while $\mu$ does, so the calculation does not determine their distance from the correlated band. A $p$–$d$ excitation energy read from such a combined spectrum depends on the double counting.

If the window and the occupations outside it are held fixed, the charge density is unaffected, because the density matrix inside is unchanged. The absorption argument then also holds through a charge-self-consistent cycle. If the shifted $\mu$ is used to refill the outside bands, nothing changes as long as each of them stays full or empty, that is, many $T$ away from $\mu$. Once the shift brings $\mu$ near such a band, electrons pass between it and the window, the electron number in the window is no longer fixed, and the argument fails.

For a given calculation, then, write down the double-counting potential of every orbital in the window, with zero for the uncorrelated ones. If the resulting matrix is a multiple of the identity and the filling is fixed, varying $\mu_{dc}$ tests the bookkeeping of the code. If it is not, the differences are physical parameters of the model, and results that depend on them should be reported together with the choice made.

## Calculated quantities

```
PART 1: exact clusters, T = 0.10 eV
all-correlated chain: hopping 1 eV, U = 4.0 eV, N = 2.5
 no DC          DC [0, 0, 0] eV: mu 0.69543 eV, n_middle 0.86568, sum of double occ. 0.15685
 uniform DC     DC [3.0, 3.0, 3.0] eV: mu -2.30457 eV, n_middle 0.86568, sum of double occ. 0.15685
 middle-only DC DC [0, 1.0, 0] eV: mu 0.48424 eV, n_middle 0.99798, sum of double occ. 0.18856
 energy shift <H> under uniform DC: -7.50000 eV
 response, DC on all sites: dmu/dmu_dc -1.00000, dN_C/dmu_dc 0.00000 /eV
 response, DC on middle   : dmu/dmu_dc -0.26865, dN_C/dmu_dc 0.14185 /eV
d-p-d chain: e_d = 0, e_p = -2, hopping 1, U_d = 4 (eV), N = 3.5
 mu_dc 2.0 eV: mu -0.43140 eV, N_d 1.87277
 mu_dc 3.0 eV: mu -0.86028 eV, N_d 2.01237
 response at mu_dc 2 eV: dmu/dmu_dc -0.48619, dN_d/dmu_dc 0.12409 /eV
PART 2: DMFT, two bath levels, T = 0.10 eV; Z = 1/(1 - Im Sigma(iw0)/w0)
one correlated band: half-width 1.0 eV, U = 2.0 eV, N = 0.8
 mu_dc 0 eV: mu 0.34082 eV, N_d 0.80000, double occ. 0.02565, Z 0.50242, N_imp 0.79853
 mu_dc 5 eV: mu -4.65918 eV, N_d 0.80000, double occ. 0.02565, Z 0.50242, N_imp 0.79853
 change of mu: -5.00000 eV
 largest change of local G below 1e-5 /eV: True
d-p model: e_d = 0, e_p = -2.0, t_pd = 1.0, U = 4.0 (eV), N = 2.8
 mu_dc 1 eV: mu 1.38198 eV, N_d 1.00743, double occ. 0.10644, Z 0.34195, N_imp 1.01076
 mu_dc 2 eV: mu 0.89574 eV, N_d 1.06557, double occ. 0.14746, Z 0.34100, N_imp 1.07003
 mu_dc 3 eV: mu 0.49369 eV, N_d 1.14259, double occ. 0.20994, Z 0.37520, N_imp 1.14858
 N_d change from mu_dc 1 to 3 eV: 0.13516
 mu change from mu_dc 1 to 3 eV: -0.88830 eV
 mu_dc 1 eV, e_p raised by 1 eV: mu 1.89574 eV, N_d 1.06557, double occ. 0.14746, Z 0.34100, N_imp 1.07003
largest |N_d - N_imp| from the finite bath: 0.00599
```
